# The Fixed-Phase Upper Bound for Electrons in a Magnetic Field: verification in Python

```python
# Fixed-phase bound: for psi = rho*exp(i*Phi) with Phi held fixed, the amplitude
# rho feels the extra potential (hbar*grad Phi + e*A)^2/(2m), and its lowest
# energy E_FP is never below the exact lowest energy E0 of the same symmetry.
# Test system: electrons (charge -e) in a 2D anisotropic harmonic dot, field B.
#   wx, wy : confinement frequencies     wL : Larmor frequency e*B/(2m)
#   sigma  : phase parameter, Phi = m*sigma*x*y/hbar for one electron
#   lam    : shape of the pair vortex, arg[(x1-x2) + i*lam*(y1-y2)]
# Internally energies are in units of 'unit', lengths in hbar/sqrt(m*unit).
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize_scalar
from numpy.polynomial.chebyshev import Chebyshev

# ---------- operator identity for arbitrary rho, Phi and A ----------
X, Y = sp.symbols("x y", real=True)
hb, ms, qe = sp.symbols("hbar m e", positive=True)
rho_s = sp.Function("rho")(X, Y)
phi_s = sp.Function("Phi")(X, Y)
vec_s = [sp.Function("Ax")(X, Y), sp.Function("Ay")(X, Y)]
psi_s = rho_s * sp.exp(sp.I * phi_s)
left = 0
right = 0
for q, a in zip((X, Y), vec_s):
    once = -sp.I * hb * sp.diff(psi_s, q) + qe * a * psi_s
    left += (-sp.I * hb * sp.diff(once, q) + qe * a * once) / (2 * ms)
    kin = hb * sp.diff(phi_s, q) + qe * a
    right += (-hb**2 * sp.diff(rho_s, q, 2) + kin**2 * rho_s) / (2 * ms)
    right -= sp.I * hb * sp.diff(rho_s**2 * kin, q) / (2 * ms * rho_s)
difference = sp.expand(sp.expand(left * sp.exp(-sp.I * phi_s)) - right)
assert sp.simplify(difference) == 0

# ---------- model parameters ----------
meV = 1e-3 * const.e
mass = 0.1 * const.m_e
field = 5.0
eps_r = 10.0
conf_x, conf_y = 3.0, 6.0                      # hbar*wx, hbar*wy in meV
unit_meV = 0.5 * (conf_x + conf_y)
length = const.hbar / np.sqrt(mass * unit_meV * meV)
larmor_meV = const.hbar * const.e * field / (2 * mass) / meV
wx, wy, wL = conf_x / unit_meV, conf_y / unit_meV, larmor_meV / unit_meV
coul = const.e**2 / (4 * np.pi * const.epsilon_0 * eps_r * length)
coul /= unit_meV * meV

# ---------- polar quadrature grid ----------
r_max = 7.0
nodes, weights = np.polynomial.legendre.leggauss(70)
r_nodes = 0.5 * r_max * (nodes + 1)
n_ang = 80
angles = 2 * np.pi * np.arange(n_ang) / n_ang
r = np.repeat(r_nodes, n_ang)
ang = np.tile(angles, len(r_nodes))
w = np.repeat(0.5 * r_max * weights * r_nodes, n_ang) * 2 * np.pi / n_ang
c, s = np.cos(ang), np.sin(ang)
trap = 0.5 * r**2 * (wx**2 * c**2 + wy**2 * s**2)
repulsion = coul / (np.sqrt(2) * r)            # r is |r1-r2|/sqrt(2)


def real_basis(parity, n_rad, m_max):
    """Real functions and their r and angle derivatives, one per column."""
    ax, ay = np.sqrt(wx**2 + wL**2), np.sqrt(wy**2 + wL**2)
    env = np.exp(-0.5 * r**2 * (ax * c**2 + ay * s**2))
    env_r = -r * (ax * c**2 + ay * s**2)       # logarithmic derivatives
    env_a = -r**2 * (ay - ax) * s * c
    val, d_r, d_a = [], [], []
    for m in range(parity, m_max + 1, 2):
        power = min(m, 1)
        trig = [(np.cos(m * ang), -m * np.sin(m * ang))]
        if m > 0:
            trig.append((np.sin(m * ang), m * np.cos(m * ang)))
        for n in range(n_rad):
            poly = Chebyshev.basis(n, domain=[0, r_max])
            rad = r**power * poly(r)
            rad_r = power * poly(r) + r**power * poly.deriv()(r)
            for t, dt in trig:
                val.append(env * rad * t)
                d_r.append(env * t * (rad_r + env_r * rad))
                d_a.append(env * rad * (dt + env_a * t))
    return np.array(val).T, np.array(d_r).T, np.array(d_a).T


def prefactor(sigma, lam=None):
    """Complex factor carrying the fixed phase, with its derivatives."""
    if lam is None:
        base, base_r, base_a = np.ones_like(r), 0 * r, 0 * r
    else:
        base_r = c + 1j * lam * s
        base, base_a = r * base_r, r * (-s + 1j * lam * c)
    twist = np.exp(1j * sigma * r**2 * s * c)
    f_r = twist * (base_r + 2j * sigma * r * s * c * base)
    f_a = twist * (base_a + 1j * sigma * r**2 * (c**2 - s**2) * base)
    return twist * base, f_r, f_a


def lowest(basis, factor, potential, fixed_phase):
    """Lowest energy of the full H in span(factor*basis), in meV; real
    coefficients keep the phase fixed, complex ones leave it free.
    Also returns the energy of the first function alone."""
    g, g_r, g_a = basis
    f, f_r, f_a = (q[:, None] for q in factor)
    psi = f * g
    der_r = -1j * (f * g_r + f_r * g)
    der_a = -1j * (f * g_a + f_a * g) / r[:, None] + wL * r[:, None] * psi
    ham = 0.5 * (der_r.conj().T @ (w[:, None] * der_r))
    ham += 0.5 * (der_a.conj().T @ (w[:, None] * der_a))
    ham += psi.conj().T @ ((w * potential)[:, None] * psi)
    over = (psi.conj().T @ (w[:, None] * psi)).real
    if fixed_phase:
        ham = ham.real
    norm = 1 / np.sqrt(np.diag(over))
    ham, over = ham * np.outer(norm, norm), over * np.outer(norm, norm)
    val, vec = np.linalg.eigh(over)
    keep = val > 1e-9
    trans = vec[:, keep] / np.sqrt(val[keep])
    small = trans.T @ ham @ trans
    small = 0.5 * (small + small.conj().T)
    energy = eigh(small, eigvals_only=True)[0]
    return energy * unit_meV, ham[0, 0].real * unit_meV


# ---------- one electron: closed forms against diagonalization ----------
def omegas(sigma):
    return np.hypot(wx, wL + sigma), np.hypot(wy, wL - sigma)


def e_fixed(sigma):
    return 0.5 * sum(omegas(sigma)) * unit_meV


free = prefactor(0.0)
even = real_basis(0, 14, 10)
odd = real_basis(1, 14, 11)
sigma0 = wL * (wx - wy) / (wx + wy)
e0 = 0.5 * np.hypot(wx + wy, 2 * wL) * unit_meV
e0_diag = lowest(even, free, trap, False)[0]
assert abs(e0_diag - e0) < 1e-3
best = minimize_scalar(e_fixed, bounds=(-2 * wL, 2 * wL), method="bounded",
                       options={"xatol": 1e-9})
assert abs(best.x - sigma0) < 1e-5 and abs(best.fun - e0) < 1e-8

# energy of (exact amplitude)*(wrong phase), by Fourier derivatives
n_grid, half = 96, 8.0
line = -half + 2 * half * np.arange(n_grid) / n_grid
gx, gy = np.meshgrid(line, line, indexing="ij")
k = 2 * np.pi * np.fft.fftfreq(n_grid, d=2 * half / n_grid)
ox0, oy0 = omegas(sigma0)


def e_exact_amplitude(sigma):
    psi = np.exp(-0.5 * (ox0 * gx**2 + oy0 * gy**2) + 1j * sigma * gx * gy)
    px = np.fft.ifft(k[:, None] * np.fft.fft(psi, axis=0), axis=0)
    py = np.fft.ifft(k[None, :] * np.fft.fft(psi, axis=1), axis=1)
    dens = 0.5 * abs(px - wL * gy * psi)**2
    dens += 0.5 * abs(py + wL * gx * psi)**2
    dens += 0.5 * (wx**2 * gx**2 + wy**2 * gy**2) * abs(psi)**2
    return dens.sum() / (abs(psi)**2).sum() * unit_meV


one_rows = []
for ratio in (-1 / 3, 0.0, 1 / 3, 1.0):
    sigma = ratio * wL
    ritz = lowest(even, prefactor(sigma), trap, True)[0]
    assert abs(ritz - e_fixed(sigma)) < 1e-3
    cap = 0.25 * (sigma - sigma0)**2 * (1 / ox0 + 1 / oy0) * unit_meV
    assert abs(e_exact_amplitude(sigma) - e0 - cap) < 1e-6
    excess = e_fixed(sigma) - e0
    assert -1e-9 < excess <= cap + 1e-9
    one_rows.append((ratio, e_fixed(sigma), ritz, excess, cap))

# ---------- two spin-polarized electrons ----------
# without repulsion the odd relative state has one quantum of the soft mode
w_sum = np.hypot(wx + wy, 2 * wL)
w_dif = np.hypot(wx - wy, 2 * wL)
soft = 0.5 * (w_sum - w_dif)
e_odd_free = lowest(odd, free, trap, False)[0]
assert abs(e_odd_free - (0.5 * w_sum + soft) * unit_meV) < 1e-3

pair_pot = trap + repulsion
e_rel = lowest(odd, free, pair_pot, False)[0]
e_rel_small = lowest(real_basis(1, 12, 9), free, pair_pot, False)[0]
assert abs(e_rel - e_rel_small) < 2e-3
even_small = real_basis(0, 12, 8)
pair_rows = []
worst = 0.0
for lam in (-1.0, -0.5, 0.0, 1.0):
    factor = prefactor(sigma0, lam)
    e_fp, e_trial = lowest(even, factor, pair_pot, True)
    e_fp_small = lowest(even_small, factor, pair_pot, True)[0]
    worst = max(worst, abs(e_fp - e_fp_small))
    assert e_rel < e_fp < e_trial
    pair_rows.append((lam, e0 + e_trial, e0 + e_fp, e_fp - e_rel))
assert worst < 5e-3                            # finite-basis convergence

# ---------- fixed-node limit in one dimension ----------
step = 0.004
x1 = np.arange(-1750, 1751) * step
node_rows = []
for eta in (0.2, 0.1, 0.05):
    barrier = 0.5 * eta**2 / (x1**2 + eta**2)**2
    diag = 1 / step**2 + 0.5 * x1**2 + barrier
    off = np.full(len(x1) - 1, -0.5 / step**2)
    level = eigh_tridiagonal(diag, off, eigvals_only=True, select="i",
                             select_range=(0, 0))[0]
    assert 0 < 1.5 - level < 3 * eta**2
    node_rows.append((eta, level))

# ---------- output ----------
print("MODEL PARAMETERS")
print(f"effective mass / electron mass = {mass / const.m_e:.2f}")
print(f"magnetic field = {field:.1f} T")
print(f"relative permittivity = {eps_r:.1f}")
print(f"hbar*wx = {conf_x:.1f} meV, hbar*wy = {conf_y:.1f} meV")
print(f"hbar*wL = {larmor_meV:.4f} meV")
print("ONE ELECTRON")
print(f"best phase sigma0/wL = {sigma0 / wL:.4f}")
print(f"hbar*Omega_x at sigma0 = {ox0 * unit_meV:.4f} meV")
print(f"hbar*Omega_y at sigma0 = {oy0 * unit_meV:.4f} meV")
print(f"exact E0, closed form = {e0:.4f} meV = {e0 * meV:.4e} J")
print(f"exact E0, diagonalization = {e0_diag:.4f} meV")
for ratio, formula, ritz, excess, cap in one_rows:
    print(f"sigma/wL = {ratio:.4f}: E_FP formula = {formula:.4f} meV, "
          f"constrained diagonalization = {ritz:.4f} meV")
    print(f"   E_FP - E0 = {excess:.4f} meV, "
          f"second-order cap = {cap:.4f} meV")
print("TWO SPIN-POLARIZED ELECTRONS WITH COULOMB REPULSION")
print(f"centre-of-mass energy = {e0:.3f} meV")
print(f"relative energy, lowest odd state = {e_rel:.3f} meV")
print(f"total lowest antisymmetric energy = {e0 + e_rel:.3f} meV "
      f"= {(e0 + e_rel) * meV:.4e} J")
print(f"basis change of that energy = {abs(e_rel - e_rel_small):.1e} meV")
for lam, e_trial, e_fp, excess in pair_rows:
    print(f"lambda = {lam:.1f}: E_trial = {e_trial:.3f} meV, "
          f"E_FP = {e_fp:.3f} meV, E_FP - E0 = {excess:.3f} meV")
print(f"largest basis change of E_FP = {worst:.1e} meV")
print("FIXED-NODE LIMIT, 1D OSCILLATOR, PHASE OF x + i*eta")
for eta, level in node_rows:
    print(f"eta = {eta:.2f} oscillator lengths: "
          f"E_FP = {level:.4f} hbar*omega")
print("every check passed")
```

Running it gives:

```
MODEL PARAMETERS
effective mass / electron mass = 0.10
magnetic field = 5.0 T
relative permittivity = 10.0
hbar*wx = 3.0 meV, hbar*wy = 6.0 meV
hbar*wL = 2.8942 meV
ONE ELECTRON
best phase sigma0/wL = -0.3333
hbar*Omega_x at sigma0 = 3.5669 meV
hbar*Omega_y at sigma0 = 7.1338 meV
exact E0, closed form = 5.3504 meV = 8.5722e-22 J
exact E0, diagonalization = 5.3504 meV
sigma/wL = -0.3333: E_FP formula = 5.3504 meV, constrained diagonalization = 5.3504 meV
   E_FP - E0 = -0.0000 meV, second-order cap = 0.0000 meV
sigma/wL = 0.0000: E_FP formula = 5.4150 meV, constrained diagonalization = 5.4150 meV
   E_FP - E0 = 0.0647 meV, second-order cap = 0.0978 meV
sigma/wL = 0.3333: E_FP formula = 5.5952 meV, constrained diagonalization = 5.5952 meV
   E_FP - E0 = 0.2449 meV, second-order cap = 0.3914 meV
sigma/wL = 1.0000: E_FP formula = 6.2598 meV, constrained diagonalization = 6.2598 meV
   E_FP - E0 = 0.9094 meV, second-order cap = 1.5656 meV
TWO SPIN-POLARIZED ELECTRONS WITH COULOMB REPULSION
centre-of-mass energy = 5.350 meV
relative energy, lowest odd state = 13.345 meV
total lowest antisymmetric energy = 18.695 meV = 2.9953e-21 J
basis change of that energy = 2.6e-05 meV
lambda = -1.0: E_trial = 20.409 meV, E_FP = 18.748 meV, E_FP - E0 = 0.053 meV
lambda = -0.5: E_trial = 20.101 meV, E_FP = 18.994 meV, E_FP - E0 = 0.299 meV
lambda = 0.0: E_trial = 21.382 meV, E_FP = 20.116 meV, E_FP - E0 = 1.421 meV
lambda = 1.0: E_trial = 25.754 meV, E_FP = 23.188 meV, E_FP - E0 = 4.493 meV
largest basis change of E_FP = 2.4e-06 meV
FIXED-NODE LIMIT, 1D OSCILLATOR, PHASE OF x + i*eta
eta = 0.20 oscillator lengths: E_FP = 1.4221 hbar*omega
eta = 0.10 oscillator lengths: E_FP = 1.4801 hbar*omega
eta = 0.05 oscillator lengths: E_FP = 1.4950 hbar*omega
every check passed
```
